**Minimum free time: mean interval against steady current**

The program treats free intervals that have a minimum $\tau_0$ followed by an exponential remainder of mean $\tau$. It asserts that the mean interval is $\tau+\tau_0$, while the steady current is governed by $\tau_{\rm eff}=\tau+\tau_0^2/[2(\tau+\tau_0)]$. The interval moments are computed by quadrature, and the current is computed from a master equation for the time since the last collision and from simulated trajectories. For $\tau=\tau_0$ the trajectories give 1.249 in units of $\tau_0$ at clock times and 2.000 just before collisions; the formulas give 1.25 and 2. The master-equation values lie slightly below the formula, within the asserted tolerance of one time step, 0.01. Further assertions cover a broader, gamma-distributed remainder that gives $\tau_{\rm eff}=\tau+\tau_0$ at $\tau=\tau_0$ (without the minimum, this remainder alone would give $2.5\,\tau$ instead of $\tau$, so the conductivity of that scattering alone and a saturation term do not simply add), the quadratic onset for weak scattering, and the largest gap to the parallel formula with the correct saturation value, 17.16%. For free-electron calcium with rough inputs, the output shows saturation at 503 µΩ cm, twice the value from the mean-interval rule, and lists the sizes of several neglected effects.

## Check in Python

```python
# Result under test: free intervals t between collisions have a minimum tau0
# followed by an exponential remainder of mean tau.
#   mean interval             <t>     = tau + tau0
#   steady current, in units of n e^2/m:
#                             tau_eff = tau + tau0^2 / (2 (tau + tau0))
# The parallel-resistor formula follows from <t>, not from the steady current.
# rho_id = m/(n e^2 tau), rho_0 = m/(n e^2 tau0), r = tau0/tau.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import minimize_scalar


def effective_time(tau, tau0):
    """Derived formula for the steady current."""
    return tau + tau0**2 / (2 * (tau + tau0))


def moment(power, tau, tau0):
    """Moment of the interval density by quadrature."""
    def integrand(t):
        return t**power * np.exp(-(t - tau0) / tau) / tau
    return quad(integrand, tau0, tau0 + 45 * tau,
                epsabs=1e-13, epsrel=1e-12, limit=200)[0]


def steady_ages(tau, tau0, dt=0.01):
    """Evolve the master equation for time since last collision."""
    first = int(round(tau0 / dt))
    size = first + int(25 * tau / dt)
    index = np.arange(size)
    survive = np.where(index >= first, np.exp(-dt / tau), 1.0)
    density = np.zeros(size)
    density[0] = 1.0
    for _ in range(int(60 * (tau + tau0) / dt)):
        moved = density * survive
        density[1:] = moved[:-1]
        density[0] = 1.0 - density[1:].sum()
    return index * dt, density / dt, float(np.sum(index * dt * density))


def clock_average(intervals, rng):
    """Unit acceleration: mean velocity at clock times and before collisions."""
    start_velocity = rng.normal(size=intervals.size)
    ends = np.cumsum(intervals)
    clock = np.linspace(0, ends[-1], intervals.size, endpoint=False)
    which = np.searchsorted(ends, clock, side="right")
    age = clock - (ends[which] - intervals[which])
    drift = np.mean(start_velocity[which] + age)
    before_collision = np.mean(start_velocity + intervals)
    return drift, before_collision


# Moments of the interval law
for tau in (0.2, 1.0, 3.0):
    assert abs(moment(0, tau, 1.0) - 1) < 1e-9
    assert abs(moment(1, tau, 1.0) - (tau + 1)) < 1e-8
    second = tau**2 + (tau + 1)**2
    assert abs(moment(2, tau, 1.0) / second - 1) < 1e-8

# Steady current from the master equation; tolerance is one time step
print("Current time tau_eff/tau0 from the age master equation (no unit)")
print(" tau/tau0  master eq.  formula  mean interval")
for tau in (0.2, 1.0, 3.0):
    ages, density, mean_age = steady_ages(tau, 1.0)
    assert abs(mean_age - effective_time(tau, 1.0)) < 0.01
    assert abs(mean_age - (tau + 1.0)) > 0.5
    # Age density is flat below the minimum time, with no gap
    early = density[ages < 0.995]
    assert np.max(np.abs(early * (tau + 1.0) - 1)) < 0.01
    print(f" {tau:7.1f} {mean_age:10.3f} {effective_time(tau, 1.0):9.3f}"
          f" {moment(1, tau, 1.0):12.3f}")
poisson_age = steady_ages(1.0, 0.0)[2]
assert abs(poisson_age - 1.0) < 0.01
print(f"Same with tau0 = 0, in units of tau: {poisson_age:.3f}")

# Simulated trajectories; tolerances cover the sampling noise
rng = np.random.default_rng(7)
count = 1_500_000
shifted = 1.0 + rng.exponential(1.0, count)
drift, before_collision = clock_average(shifted, rng)
assert abs(drift - effective_time(1.0, 1.0)) < 0.01
assert abs(before_collision - 2.0) < 0.01
print("Trajectories with tau = tau0, velocity/(acceleration*tau0):")
print(f"  at clock times        {drift:.3f}")
print(f"  just before collision {before_collision:.3f}")

# Gamma remainder: mean 1 and variance 4 = (mean interval)^2
broad = 1.0 + rng.gamma(0.25, 4.0, count)
broad_drift = clock_average(broad, rng)[0]
assert abs(broad_drift - 2.0) < 0.05
print(f"  clock times, broad remainder {broad_drift:.2f} (additive: 2)")


# Largest gap to the parallel formula with the true saturation value
def current_time_by_quadrature(tau):
    return moment(2, tau, 1.0) / (2 * moment(1, tau, 1.0))


def ratio_to_parallel(tau):
    return current_time_by_quadrature(tau) / (tau + 0.5)


worst = minimize_scalar(ratio_to_parallel, bounds=(0.05, 10),
                        method="bounded", options={"xatol": 1e-8})
gap = 1 - worst.fun
assert abs(gap - (3 - 2 * np.sqrt(2))) < 1e-6
assert abs(2 * worst.x - np.sqrt(2)) < 1e-3
print(f"Largest gap to parallel formula: {100 * gap:.2f} %"
      f" at sigma_id/sigma_s = {2 * worst.x:.3f}")

# Quadratic onset when scattering is weak
weak = 0.01
gain = current_time_by_quadrature(1 / weak) * weak - 1
assert abs(gain / (weak**2 / (2 * (1 + weak))) - 1) < 1e-3

# Calcium as a free-electron metal, rough input values
lattice = 0.56e-9
rho_room = 3.0                      # microohm cm at 300 K
to_micro_ohm_cm = 1e8               # from ohm m
electrons = 8 / lattice**3
neighbour = lattice / np.sqrt(2)
k_fermi = (3 * np.pi**2 * electrons)**(1 / 3)
v_fermi = const.hbar * k_fermi / const.m_e
e_fermi = const.m_e * v_fermi**2 / 2 / const.e
tau0 = neighbour / v_fermi
drude = electrons * const.e**2 / const.m_e
rho_0 = to_micro_ohm_cm / (drude * tau0)
print("Calcium, free-electron model, rough inputs")
print(f"  lattice constant           {lattice * 1e9:.2f} nm")
print(f"  electron density           {electrons * 1e-6:.2e} cm^-3")
print(f"  neighbour distance         {neighbour * 1e9:.3f} nm")
print(f"  Fermi velocity             {v_fermi * 100:.2e} cm/s")
print(f"  Fermi energy               {e_fermi:.2f} eV")
print(f"  minimum free time tau0     {tau0 * 1e15:.3f} fs")
print(f"  rho_0 (mean-interval rule) {rho_0:.0f} microohm cm")
print(f"  true saturation 2 rho_0    {2 * rho_0:.0f} microohm cm")

print("Resistivities in microohm cm; tau in fs; last column:")
print("parallel formula with saturation value 2 rho_0")
print("  rho_id      tau  mean-int.  current  parallel")
for rho_id in (rho_room, 2 * rho_room, 30, 100, 300, 1000, 10000):
    tau = to_micro_ohm_cm / (drude * rho_id)
    rho_mean = to_micro_ohm_cm / (drude * (tau + tau0))
    rho_true = to_micro_ohm_cm / (drude * effective_time(tau, tau0))
    rho_parallel = 1 / (1 / rho_id + 1 / (2 * rho_0))
    assert abs(1 / rho_mean - 1 / rho_id - 1 / rho_0) < 1e-10
    assert rho_parallel <= rho_true <= rho_id
    assert 1 - rho_parallel / rho_true <= gap + 1e-9
    print(f" {rho_id:7.0f} {tau * 1e15:8.3f} {rho_mean:9.3f}"
          f" {rho_true:9.3f} {rho_parallel:9.3f}")


def true_gain(r):
    return r**2 / (2 * (1 + r))


# Size of saturation and of neglected effects at 600 K
temperature = 600.0
r_hot = rho_room * temperature / 300 / rho_0
smearing = const.k * temperature / const.e / e_fermi
expansion = 3 * 2e-5 * (temperature - 300)
broadening = const.hbar / tau0 / const.e
print("Calcium at 600 K: conductivity gain from tau0")
print(f"  mean-interval rule         {100 * r_hot:.2f} %")
print(f"  true current               {100 * true_gain(r_hot):.3f} %")
print("Neglected effects")
print(f"  density loss, expansion 2e-5/K (rough) {100 * expansion:.1f} %")
print(f"  thermal smearing kT/E_F    {smearing:.4f}")
print(f"  chemical-potential shift   "
      f"{100 * np.pi**2 / 12 * smearing**2:.4f} %")
print(f"  half Drude weight: 2 rho_0 {4 * rho_0:.0f} microohm cm")
print(f"  half Drude weight: gain    {100 * true_gain(r_hot / 2):.3f} %")
print(f"  broadening hbar/tau0       {broadening:.2f} eV")
print(f"  broadening / Fermi energy  {broadening / e_fermi:.2f}")
print(f"  k_F times neighbour dist.  {k_fermi * neighbour:.2f}")
print("OK")
```

It prints:

```
Current time tau_eff/tau0 from the age master equation (no unit)
 tau/tau0  master eq.  formula  mean interval
     0.2      0.614     0.617        1.200
     1.0      1.247     1.250        2.000
     3.0      3.121     3.125        4.000
Same with tau0 = 0, in units of tau: 0.995
Trajectories with tau = tau0, velocity/(acceleration*tau0):
  at clock times        1.249
  just before collision 2.000
  clock times, broad remainder 2.00 (additive: 2)
Largest gap to parallel formula: 17.16 % at sigma_id/sigma_s = 1.414
Calcium, free-electron model, rough inputs
  lattice constant           0.56 nm
  electron density           4.56e+22 cm^-3
  neighbour distance         0.396 nm
  Fermi velocity             1.28e+08 cm/s
  Fermi energy               4.65 eV
  minimum free time tau0     0.310 fs
  rho_0 (mean-interval rule) 252 microohm cm
  true saturation 2 rho_0    503 microohm cm
Resistivities in microohm cm; tau in fs; last column:
parallel formula with saturation value 2 rho_0
  rho_id      tau  mean-int.  current  parallel
       3   25.967     2.965     3.000     2.982
       6   12.983     5.860     5.998     5.929
      30    2.597    26.804    29.811    28.312
     100    0.779    71.561    94.651    83.424
     300    0.260   136.849   226.555   187.958
    1000    0.078   201.045   386.470   334.784
   10000    0.008   245.459   490.622   479.157
Calcium at 600 K: conductivity gain from tau0
  mean-interval rule         2.38 %
  true current               0.028 %
Neglected effects
  density loss, expansion 2e-5/K (rough) 1.8 %
  thermal smearing kT/E_F    0.0111
  chemical-potential shift   0.0102 %
  half Drude weight: 2 rho_0 1007 microohm cm
  half Drude weight: gain    0.007 %
  broadening hbar/tau0       2.13 eV
  broadening / Fermi energy  0.46
  k_F times neighbour dist.  4.38
OK
```
